Steady bevel beneath a laterally receding fast-etching skin

**Problem**

A flat film of thickness h lies on a layer that the etchant does not attack. A skin of thickness d, thin compared with h, covers the film, and a mask that does not etch covers the skin. At time t = 0 a long straight window is open through both mask and skin. Its right-hand edge is vertical and lies at x = 0. The etchant fills the window and every space from which material is removed.

Let x increase from the window edge into the masked region, and let y be the depth below the original film surface. The film occupies 0 < y < h. Film and skin etch isotropically: a surface element recedes along its own normal at rate v_s in the film and v_f in the skin. Both rates are uniform and constant. The window is wide enough for its other edge to have no influence, and the problem is two-dimensional.

(a) For v_f > v_s, find when the etchant front first reaches each point of the film.

(b) Find the shape of the front, and the angle θ between its straight part and the film surface. Show that this part moves without changing its angle.

(c) When does the entire film edge become straight, and how wide is it then?

(d) What happens if v_f ≤ v_s?

(e) Evaluate the result for h = 500 nm, d = 50 nm, v_s = 100 nm/min, v_f = 400 nm/min and a total etch time of 6 min. These are rough values for a silicon dioxide film under a faster-etching oxide skin in buffered hydrofluoric acid. Estimate how a leaking mask, an error in the rate ratio, a temperature change, a skin initially present in the window, and reactant depletion would alter the angle.

**Solution**

**(a) The arrival time**

Isotropic etching has a simple construction. Each exposed point acts as the source of a circular front, and the actual front is the outer envelope of these circles. Equivalently, the arrival time T at a point is the shortest travel time from the initially exposed surface, with local speed v_s or v_f.

Consider first the bottom of the skin at lateral position s > 0. Any path from the window to this point has length at least s, and no part of it is faster than v_f. The travel time is therefore at least s/v_f. A straight path along the skin attains this value. The slower film cannot help the skin to recede, so the skin edge remains vertical and lies at

X(t) = v_f t.

A film-surface point at s is thus exposed at time s/v_f if s > 0, and at time zero if s ≤ 0. From there the front must travel through the film to (x, y), over the distance

r(s) = √[(x − s)² + y²].

The arrival time is the smallest total:

T(x, y) = min over s of { max(s, 0)/v_f + r(s)/v_s }.

The etch stop does not alter this expression. The straight path from a surface point to a point in the film stays inside the film.

If x ≤ 0, the nearest exposed point is directly above, at s = x. Hence T = y/v_s.

If x > 0, sources with s < 0 are farther away than the one at s = 0 and are exposed no earlier. We need only consider s ≥ 0, for which the time is

F(s) = s/v_f + r(s)/v_s.

Since dr/ds = −(x − s)/r, its derivatives are

dF/ds = 1/v_f − (x − s)/(v_s r),

d²F/ds² = y²/(v_s r³) > 0 for y > 0.

The positive second derivative means that there is at most one stationary point and that it is a minimum. There the first derivative vanishes:

(x − s)/r = v_s/v_f.

The left side is the sine of the angle α between the straight path in the film and the vertical. Thus

sin α = v_s/v_f, with 0 < α < 90°.

The path goes downward, so cos α = y/r is positive. It follows that

r = y/cos α,

s = x − y tan α.

This source lies under the mask only if s > 0, that is, if x > y tan α. Substitution into F gives

T = (x − y tan α)/v_f + y/(v_s cos α).

Now use 1/v_f = sin α/v_s in the term containing y:

T = x/v_f + (y/v_s)(1/cos α − sin²α/cos α)

T = x/v_f + y cos α/v_s.

If instead 0 < x < y tan α, then dF/ds is already positive at s = 0. The earliest contribution comes from the window edge itself. The complete result is

T = y/v_s, for x ≤ 0,

T = √(x² + y²)/v_s, for 0 < x < y tan α,

T = x/v_f + y cos α/v_s, for x ≥ y tan α.

**(b) The bevel and its angle**

The front at time t is the curve T(x, y) = t. In the third region, multiplication by v_s and use of v_s/v_f = sin α give

x sin α + y cos α = v_s t.

This is a straight line. At fixed t,

dy/dx = −tan α.

The depth decreases as x increases towards the skin edge, and the line makes the angle α with the film surface. The bevel angle θ is therefore equal to α:

sin θ = v_s/v_f.

At fixed depth, the line also gives

dx/dt = v_s/sin θ = v_f.

Every point of the bevel contour shifts sideways at the speed of the skin edge. The bevel is steady in a frame moving with that edge.

The moving frame gives a direct physical check. In a time δt, a line inclined at θ and displaced sideways by v_f δt moves a distance v_f δt sin θ along its normal. Isotropic film etching supplies the normal displacement v_s δt. Equating the two gives the same sine. This balance alone would also admit the angle 180° − θ, an overhanging face. The first-arrival calculation excludes it, because the path from the exposed film surface must go downward.

If one counted only vertical removal, the depth at x would be v_s(t − x/v_f), and the slope would give tan θ = v_s/v_f. That describes a film etched only downward. An isotropic film also retreats sideways, so its removal must be measured along the normal.

Before the floor reaches the etch stop, the whole front has three parts. Under the window it is flat, at depth v_s t. From x = 0 it continues as a circular arc of radius v_s t, centred on the original window edge. The arc joins the bevel smoothly at

x = v_s t sin θ, y = v_s t cos θ.

The bevel then rises to the surface at x = v_f t. Its angle is constant from the start, although its length grows with time.

**(c) When the entire edge is straight**

The floor in the window reaches the bottom of the film at

t_clear = h/v_s.

Part of the arc still remains in the film at that moment. It disappears when its junction with the bevel reaches y = h:

v_s t* cos θ = h,

t* = h/(v_s cos θ).

The lower end of the film edge, its toe, is then at

x* = h tan θ.

For t ≥ t* the edge is a straight bevel through the full film thickness. Its lateral width is

W = h/tan θ.

The toe moves differently before t*. On the arc its position is x_toe = √[(v_s t)² − h²], so

dx_toe/dt = v_s² t/x_toe = v_s √(x_toe² + h²)/x_toe.

For x_toe < h tan θ this exceeds v_f. The toe starts quickly and slows to v_f when the bevel reaches it. Thereafter the top and bottom of the edge travel together.

Two limits show what the rate ratio controls. For v_f much larger than v_s, θ is approximately v_s/v_f in radians and W is approximately h v_f/v_s: a fast skin makes a long, shallow bevel. As v_f approaches v_s from above, θ approaches 90° and W approaches zero. However, cos θ also approaches zero, so t* grows without bound. A nearly vertical fully straight edge therefore requires a long overetch in this model.

**(d) A skin that is not faster than the film**

If v_f ≤ v_s, no path is faster than v_s. For a film point with x > 0, the nearest initially exposed point is the window edge at the film surface. The travel time cannot be less than the distance from that point divided by v_s, and the straight path through the film attains this value:

T = √(x² + y²)/v_s.

The front is a circular undercut and contains no bevel. For v_f < v_s the film runs ahead of the skin, which is then also attacked from below. The assumption X = v_f t no longer describes the exposure of the film.

**(e) Numerical example**

The rate ratio is 100/400 = 0.25, so

θ = arcsin(0.25) = 14.48° = 0.2527 rad.

With tan θ = 0.2582 and cos θ = 0.96825,

W = 500 nm/0.2582 = 1936 nm,

t_clear = 500/100 = 5.00 min,

t* = 5.00 min/0.96825 = 5.16 min.

The toe is at 500 nm × 0.2582 = 129 nm when the edge becomes straight. The chosen 6 min exceeds t*. At the end, the top of the edge is at 400 × 6 = 2400 nm and the toe is at 2400 − 1936 = 464 nm, to the nearest nanometre.

The early toe motion can be read from the formula in part (c). At x_toe = 64.55 nm, half of h tan θ, the speed is 781 nm/min. At 193.6 nm, on the bevel, it has settled to 400 nm/min.

An independent calculation solved |∇T| = 1/v on a 10 nm grid, with v equal to the local etch rate and the skin resolved as a separate layer. Its front at 6 min, measured between depths of 100 and 400 nm, had an angle of 14.478°. With v_f changed to 200 nm/min and the other inputs held fixed, it gave 30.000°, as expected from a ratio of one half. Vertical removal alone would give 14.04° in the main example.

**Leaking mask.** Suppose etchant runs along the seam between mask and skin at v_i > v_f. The skin then acquires a bevel of its own, by the same argument as before. With sin β = v_f/v_i, the skin bottom is exposed through the seam at

t_exp(s) = s/v_i + d cos β/v_f.

This is earlier than the direct time s/v_f once s exceeds d cos β/(1 − v_f/v_i). Beyond that distance, the exposed edge of the film surface travels at v_i. The constant delay does not affect its speed, so the film bevel has

sin θ = v_s/v_i.

For a seam 20% faster than the skin, v_i = 480 nm/min and θ = 12.02°. The angle falls by 2.45°. The grid calculation with such a seam also gives 12.025°.

**Rate ratio and temperature.** Write ρ = v_s/v_f. Differentiating sin θ = ρ gives cos θ δθ = δρ, and hence

δθ ≈ tan θ (δρ/ρ).

A 10% increase in ρ gives about 0.2582 × 0.10 = 0.0258 rad. This is 1.48°, and direct evaluation of the arcsine gives the same increase to two decimals.

For temperature, assume that each rate follows an Arrhenius law and that the film's activation energy exceeds the skin's by ΔE = 0.05 eV. The ratio then changes as

ρ(T₂) = ρ(T₁) exp[(ΔE/k_B)(1/T₁ − 1/T₂)],

where T₁ and T₂ are absolute temperatures and k_B is Boltzmann's constant. Warming from 298 to 303 K raises θ by 0.48°. Equal activation energies would leave the angle unchanged, although both rates would rise.

**Skin initially present in the window.** The etchant must now penetrate the skin before reaching the film. The film surface is exposed at d/v_f in the window and at √(s² + d²)/v_f under the mask. Repeating the minimization with this exposure time gives the local angle

sin θ_local = (v_s/v_f) s/√(s² + d²),

where s is the surface source of that part of the front. The angle is smaller near the window and approaches the steady value for s much larger than d. At 6 min, the line joining the top and toe of the film edge has an angle of 14.45°, only about 0.02° below the ideal value.

**Reactant depletion.** Let g(x) be the height of the liquid-filled gap under the mask, including the removed skin. Once the edge is steady, its profile moves at v_f, so the removed area beyond x grows at the rate v_f g(x). Let N be the oxide's molar density, taken to be the same in skin and film, and n the number of HF molecules consumed per SiO₂ unit. Per unit length of window, the reactant supply needed beyond x is n N v_f g. Quasi-steady lateral diffusion supplies D g |dc/dx|, where D is the diffusivity and c the concentration. Equating them gives

|dc/dx| = n N v_f/D.

The gap height cancels. A rough oxide density of 2.2 g/cm³ and a molar mass of 60.08 g/mol give N ≈ 3.66 × 10⁴ mol/m³. With n = 6, D = 1.0 × 10⁻⁹ m²/s and v_f = 6.67 × 10⁻⁹ m/s, the drop over 2400 nm is

Δc = 6 × (3.66 × 10⁴) × (6.67 × 10⁻⁹) × (2.4 × 10⁻⁶)/(1.0 × 10⁻⁹) ≈ 3.5 mol/m³.

This is 0.0035 mol/L, or 0.18% of an assumed bath concentration of 2 mol/L at the window. If depletion changed the rate ratio by that full fraction, as it could for rates proportional to concentration, the estimate δθ ≈ tan θ (δρ/ρ) would give a change of only about 0.03°. This covers only the gap under the mask and takes the concentration at the window as given. While the window floor is still etching, it draws n N v_s per unit area from the bath. Across an unstirred layer of thickness δ over a window wide compared with δ, this lowers the concentration at the window by n N v_s δ/D, about 37 mol/m³ or 1.8% for an assumed δ = 100 µm. That drop is nearly the same for skin and film, so it changes the angle mainly if the two rates depend differently on concentration.

**Comparison with a real process.** The example represents an oxide film whose upper layer etches faster because of doping or ion damage. The etch rates, diffusivity and bath concentration are rough values; actual rates depend on the oxide and the bath. The seam speed, ratio error and activation-energy difference are assumed perturbations, not measurements. With these assumed sizes the leaking seam changes the angle most, by about 2.5°, but its speed was changed by 20% and the rate ratio by only 10%. A 20% increase in the ratio would raise the angle by 2.98°, so this order is not a general ranking. A gradual transition between skin and film, a lifting mask or incomplete wetting would also break the assumptions, and their effects are not estimated. The sine rule can guide the choice of a skin when the skin etches faster than the film, the mask seals well, both layers etch isotropically at steady rates, and the etch lasts beyond t*. The numerical output following this solution lists the values in full.

Numbers as computed

```
Film thickness: 500 nm
Skin thickness: 50 nm
Film etch rate: 100 nm/min
Skin etch rate: 400 nm/min
Total etch time: 6.0 min
Slow-to-fast rate ratio: 0.2500 (dimensionless)
Bevel angle, sine formula: 14.478 degrees = 0.2527 rad
Bevel angle, grid solution: 14.478 degrees
Angle if only vertical etching is counted: 14.036 degrees
Cosine of bevel angle: 0.96825 (dimensionless)
Tangent of bevel angle: 0.25820 (dimensionless)
Lateral bevel width: 1936.5 nm
Film clearing time in window: 5.000 min
Time when whole edge is straight: 5.164 min
Toe position at that time: 129.1 nm
Final top-edge position: 2400.0 nm
Final toe position: 463.5 nm
Toe speed on arc, at x = 64.5 nm: 781.0 nm/min
Toe speed on bevel, at x = 193.6 nm: 400.0 nm/min
Largest arrival-time formula error: 2.0e-11 min
Second test, skin rate: 200 nm/min
Second test, formula angle: 30.000 degrees
Second test, grid angle: 30.000 degrees
No-bevel test, skin rate: 80 nm/min
Leaking seam speed: 480 nm/min
Leaking seam, formula angle: 12.025 degrees
Leaking seam, grid angle: 12.025 degrees
Leaking seam, angle change: -2.453 degrees
Assumed rate-ratio increase: 10 percent
Angle change from ratio increase: 1.485 degrees
Reference temperature: 298 K
Assumed temperature rise: 5 K
Assumed activation-energy difference, film minus skin: 0.05 eV
Angle change from warming: 0.484 degrees
Initially closed skin, chord angle: 14.454 degrees
Initially closed skin, angle change: -0.023 degrees
Rough oxide density: 2.2 g/cm3
Oxide molar mass: 60.08 g/mol
HF consumed per SiO2 unit: 6 (count)
Oxide molar density: 36618 mol/m3
Rough reactant diffusivity: 1.0e-09 m2/s
Rough bath concentration: 2.0 mol/L
Concentration drop under mask: 0.00352 mol/L
Relative reactant depletion: 0.176 percent
```
